# How much does strain raise the permittivity of ZnO along c?

## Question

A field along the c axis of ZnO shifts its electrons and ions, and through the piezoelectric effect it also strains the crystal. The strain adds polarization of its own. How large is this addition to the static longitudinal permittivity, as estimated from piezoelectric and elastic constants, and how does it scale? Which value belongs in a calculation of a charged defect?

## Answer

The answer depends on which strains are allowed, so the energy is written first for a general strain and then restricted.

### Energy and conventions

The algebra is in atomic units. Let $E$ be the field along c and $\eta_j$ the strains in Voigt order, with 3 along c. The clamped permittivity $\varepsilon^\eta$ is the response at fixed strain; it includes the electrons and the relaxed positions of the ions inside the cell. The stiffness $C_{ij}$ is taken at fixed field. The piezoelectric constants $e_{3j}$ are the proper ones, which give the electrode charge per unit of reference area. Both also include the relaxation of the ions inside the cell. The response is taken to be linear, static and free of mobile carriers.

The electric enthalpy per volume is

$$F=\tfrac12\sum_{ij}\eta_iC_{ij}\eta_j-E\sum_j e_{3j}\eta_j-\frac{\varepsilon^\eta E^2}{8\pi}.$$

Its derivatives give the stress and the displacement field, the latter without the spontaneous part:

$$\sigma_i=\frac{\partial F}{\partial\eta_i}=\sum_jC_{ij}\eta_j-e_{3i}E,$$

$$D=-4\pi\frac{\partial F}{\partial E}=\varepsilon^\eta E+4\pi\sum_je_{3j}\eta_j .$$

If the strain is free to relax, $F$ takes its minimum over the allowed strains. That minimum has the form $-\varepsilon E^2/8\pi$, where $\varepsilon$ is the relaxed permittivity. Allowing more strains can only lower the minimum, so it can only raise $\varepsilon$.

### A long wave along c, or a film held at its sides

The longitudinal permittivity describes a field wave whose wavevector is parallel to the field. For a wavevector along c, every displacement depends on $z$ alone. The possible strains are then $\eta_3=\partial u_z/\partial z$ and the two shears $\partial u_x/\partial z$ and $\partial u_y/\partial z$. The lateral strains $\eta_1$ and $\eta_2$ vanish, because they need displacements that vary sideways. The wurtzite symmetry gives the shears no coupling to a field along c, and they cost elastic energy, so they vanish too. What remains is

$$F=\tfrac12C_{33}\eta_3^2-e_{33}E\eta_3-\frac{\varepsilon^\eta E^2}{8\pi}.$$

Setting the derivative with respect to $\eta_3$ to zero gives $\eta_3=e_{33}E/C_{33}$. Inserting this in $D$ gives

$$D=\left(\varepsilon^\eta+\frac{4\pi e_{33}^2}{C_{33}}\right)E,\qquad \Delta\varepsilon_L=\frac{4\pi e_{33}^2}{C_{33}} .$$

A c-axis film on a rigid substrate obeys the same equations: its lateral strain is blocked and its top surface is free, so that $\sigma_3=0$.

For numbers I take rough typical sizes of the measured constants, with $C_{13}$ simply set to half of $C_{33}$: $e_{33}=120$ and $e_{31}=-60$ µC/cm²; $C_{11}=210$, $C_{12}=120$, $C_{13}=105$ and $C_{33}=210$ GPa; and $\varepsilon^\eta=8.8$. In SI units the factor $4\pi$ becomes $1/\varepsilon_0$. With $e$ in µC/cm² and $C$ in GPa it has the value 0.011294 GPa cm⁴/µC². Hence

$$\Delta\varepsilon_L=0.011294\times\frac{120^2}{210}=0.77,\qquad \frac{\Delta\varepsilon_L}{\varepsilon^\eta}=\frac{0.774}{8.8}=8.8\ \%.$$

The longitudinal permittivity rises from 8.8 to about 9.6. The strain contribution is thus roughly ten per cent of the clamped value.

### A crystal free to strain in every direction

A free crystal can also change its width. By symmetry the two lateral strains are equal, $\eta_1=\eta_2=t$. The part of $F$ that depends on strain becomes

$$F_s=(C_{11}+C_{12})t^2+2C_{13}t\eta_3+\tfrac12C_{33}\eta_3^2-E(2e_{31}t+e_{33}\eta_3).$$

Minimizing over $\eta_3$ gives $\eta_3=(e_{33}E-2C_{13}t)/C_{33}$. Putting this back leaves

$$F_s=-\frac{(e_{33}E-2C_{13}t)^2}{2C_{33}}+(C_{11}+C_{12})t^2-2e_{31}Et.$$

Now expand the square and collect powers of $t$:

$$F_s=-\frac{e_{33}^2E^2}{2C_{33}}-2\tilde e\,Et+Kt^2,$$

$$\tilde e=e_{31}-\frac{e_{33}C_{13}}{C_{33}},\qquad K=C_{11}+C_{12}-\frac{2C_{13}^2}{C_{33}} .$$

The minimum over $t$ lies at $t=\tilde eE/K$ and contributes $-\tilde e^2E^2/K$. Equating the total to $-\Delta\varepsilon E^2/8\pi$ gives

$$\Delta\varepsilon_{\rm free}=4\pi\left(\frac{e_{33}^2}{C_{33}}+\frac{2\tilde e^2}{K}\right).$$

For ZnO, $\tilde e=-60-120\times105/210=-120$ µC/cm² and $K=210+120-2\times105^2/210=225$ GPa. The lateral term is $0.011294\times2\times120^2/225=1.45$. The total rise is 2.22, or 25 per cent of the clamped value, and the permittivity becomes 11.0.

The lateral term is the larger one because $e_{31}$ has the opposite sign to $e_{33}$ and is large enough; with $e_{31}=-20$ µC/cm² it would be 0.64, below the longitudinal term. The crystal narrows as it lengthens, and both changes add polarization of the same sign. The estimate of ten per cent is therefore wrong for a free crystal between electrodes.

### Scaling and sensitivity

In the linear regime the relative rise is $4\pi e_{33}^2/(C_{33}\varepsilon^\eta)$. It depends neither on the field nor on the film thickness. A small relative error in $e_{33}$ counts twice, while one in $C_{33}$ or $\varepsilon^\eta$ counts once. With the other constants fixed, $e_{33}=100$ µC/cm² gives 6.1 per cent and 130 µC/cm² gives 10.3 per cent. The inputs thus justify "roughly ten per cent" but no finer statement.

The measured stiffness must also be of the right kind. At open circuit $D=0$, so $E=-4\pi e_{33}\eta_3/\varepsilon^\eta$. With the lateral strain held at zero, the stress is then

$$\sigma_3=C_{33}\eta_3-e_{33}E=\left(C_{33}+\frac{4\pi e_{33}^2}{\varepsilon^\eta}\right)\eta_3\equiv C_{33}^D\eta_3 .$$

The open-circuit stiffness is 228 GPa instead of 210 GPa. A longitudinal sound wave along c in an insulating crystal measures this stiffened value, since $D$ does not vary along the wave. Used in the formula for $\Delta\varepsilon_L$, it would give 0.71 instead of 0.77.

### Which value belongs in a defect supercell?

A supercell of fixed shape seems to exclude strain, yet its atoms can still move in waves that fit inside it. A chain of two ions per period shows the consequence. Let charges $-Z$ and $+Z$ alternate along c, with spacings $w$ and $v$, spring constants $k_A$ and $k_B$ across them, period $c=w+v$ and area $A$ per chain. Write $k=k_A+k_B$.

In a uniform field at fixed period, the separation of the two ions changes by $ZE/k$. The susceptibility is

$$\chi_0=\frac{Z^2}{Ac\,k}.$$

For a field wave $Ee^{iqz}$, let the displacements be $U_\pm e^{iqz}$, each taken at the ion's own site. The force balances are

$$kU_--JU_+=-ZE,\qquad kU_+-J^*U_-=ZE,$$

with $J=k_Ae^{iqw}+k_Be^{-iqv}$. Solving the pair gives

$$U_+-U_-=\frac{2(k-\mathrm{Re}\,J)}{k^2-|J|^2}\,ZE.$$

Since $|J|^2=k_A^2+k_B^2+2k_Ak_B\cos qc$, the denominator is $2k_Ak_B(1-\cos qc)$. The polarization is $Z(U_+-U_-)/(Ac)$, so

$$\chi(q)=\frac{Z^2}{Ac}\,\frac{k_A(1-\cos qw)+k_B(1-\cos qv)}{k_Ak_B(1-\cos qc)} .$$

As $q\to0$, each $1-\cos x$ becomes $x^2/2$. Subtracting $\chi_0$ and using $c=w+v$ leaves

$$\chi(q\to0)-\chi_0=\frac{Z^2}{Ac}\,\frac{(k_Aw-k_Bv)^2}{k_Ak_B\,k\,c^2}.$$

This is the strain term. Under a uniform strain $\eta$ at zero field, balance of the spring forces changes $w$ by $k_Bc\eta/k$. The electrode charge per area is $Zw/(Ac)$, so its derivative is $e=Z(k_Bv-k_Aw)/(Akc)$. The two springs in series give $C=k_Ak_Bc/(kA)$. The ratio $e^2/C$ reproduces the difference above.

Unless $k_Aw=k_Bv$, where $e$ vanishes, the long-wave limit therefore differs from the response to a uniform field in the same fixed cell. The dielectric input has to match the relaxation that the calculation allows:

- For a uniform field in a fixed cell with relaxed ions, use $\varepsilon^\eta$, here 8.8.
- For a wave along c much longer than the crystal period, with all atoms relaxed, use about 9.6. In a small supercell even the longest wave that fits can respond differently, as $\chi(q)$ shows for the chain.
- If the atoms are frozen, the electronic permittivity applies, which is smaller than either.

A point charge produces waves in all directions. For each direction the allowed strains change and the minimization has to be repeated, so replacing one tensor component by 9.6 is not a complete correction. With rough values $e_{15}=-50$ µC/cm² and $C_{44}=43$ GPa, the rise of the longitudinal permittivity is 1.5 for a wavevector 30° from c, 0.17 at 60° and 0.66 perpendicular to c.

### A film in numbers

Take a ZnO film 1000 nm thick on a silicon substrate 500 µm thick, with 10 V across the film at 300 K. The field is 0.1 MV/cm. The product $e_{33}E$ is 0.012 GPa, so the strain is $0.012/210=5.7\times10^{-5}$ and the film thickens by 0.057 nm. The clamped response supplies 0.0779 µC/cm² of electrode charge, and the strain adds 0.0069 µC/cm².

Several neglected effects can be sized:

- **Mobile charge.** At an assumed $10^{13}$ electrons per cm³, all the electrons in the film carry 0.19 per cent of the electrode charge. At $4.3\times10^{14}$ cm⁻³ they carry as much as the whole strain contribution. This count assumes blocking contacts and the full 10 V. At voltages of order $k_BT/e$ or below, the carriers act by screening, and at $10^{13}$ cm⁻³ the Debye length $L$ of 1.2 µm is about the film thickness $d$. The capacitance then grows by the factor $x\coth x$ with $x=d/2L$. This is an apparent rise of 0.58 in the permittivity, and a density of about $1.4\times10^{13}$ cm⁻³ already equals the strain contribution.
- **Substrate strain.** Let the electrodes cover the whole film and let the substrate be free to bend. The film then exerts a lateral force per width $f=|\tilde e|E\,t_f$ on a substrate of thickness $t_s$ and biaxial modulus $M$, roughly 180 GPa. Stretching strains the substrate surface by $f/(Mt_s)$ and bending by $3f/(Mt_s)$. The permittivity gains $4\pi\cdot2\tilde e^2\cdot4t_f/(Mt_s)=0.014$, about 2 per cent of the rise.
- **Heat exchange.** With a pyroelectric constant of roughly $-10^{-3}$ µC/(cm² K) and a heat capacity of roughly 2.8 J/(cm³ K), constant entropy changes the temperature by 0.011 K. This lowers the permittivity by 0.0012.
- **Frequency.** For a density of roughly 5.6 g/cm³, the stiffened sound speed is 6.4 km/s. The quarter-wave frequency of the film on a rigid base is 1.6 GHz. Silicon has a lower acoustic impedance than ZnO, so on silicon the thickness resonance lies near the half-wave value, about 3.1 GHz, and 1.6 GHz is a cautious bound. The static result needs frequencies well below this and away from resonances of the substrate.
- **Tunnelling.** For a gap of 3.4 eV and a rough mass of 0.24 electron masses, a triangular barrier gives a semiclassical exponent of about 2100 for tunnelling across the gap. A two-band barrier with the same mass lowers it to roughly 1200. The current is negligible in both cases. Leakage through contacts or defects is not covered.

In a real device the absence of carriers cannot be taken for granted. ZnO is usually n-type without deliberate doping, often with densities far above $4.3\times10^{14}$ cm⁻³. Mobile charge can then mask the strain contribution entirely unless the film is compensated or depleted. In a film with a weaker piezoelectric response the strain contribution is smaller too: at fixed stiffness it scales as $e_{33}^2$.
